# Decay Rate of Small In-Plane Magnetization Precession in a Thin Film: a program that tests the result

```python
"""
Result under test: small uniform precession of an isotropic thin film,
magnetized in its plane along a field B, decays in amplitude at the rate
    Gamma = alpha*gamma*(B + mu0*M/2)   (first order in alpha),
provided that the motion is underdamped.
Symbols: m unit magnetization (x along B, z normal to the film), M saturation
magnetization, alpha Gilbert damping, gamma gyromagnetic ratio (positive).
Internal units: tesla and nanosecond, unless a name says SI.
Equation of motion: dm/dt = -gamma m x B_eff + alpha m x dm/dt.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

# Round model parameters
MU0M = 1.0                 # T
B0 = 0.05                  # T
ALPHA = 0.01
G_FACTOR = 2.0
THICK = 10e-9              # m
DIAMETER = 10e-6           # m
TEMP = 300.0               # K
K_SURF = 0.2e-3            # J/m^2, both interfaces together
RESISTIVITY = 25e-8        # ohm m
FIELD_SPREAD = 0.5e-3      # T, standard deviation
MU_B = const.physical_constants["Bohr magneton"][0]
GAMMA_SI = G_FACTOR * MU_B / const.hbar
GAMMA = GAMMA_SI * 1e-9    # rad/(ns T)
M_SI = MU0M / const.mu_0   # A/m
FILM = np.array([0.0, 0.0, 1.0])


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


def energy(m, b=B0, demag=FILM, k_surf=0.0):
    """Energy density divided by M, in tesla."""
    shape = 0.5 * MU0M * (demag[0]*m[0]**2 + demag[1]*m[1]**2
                          + demag[2]*m[2]**2)
    return -b*m[0] + shape - k_surf/(M_SI*THICK)*m[2]**2


def cross_matrix(m):
    return np.array([[0, -m[2], m[1]], [m[2], 0, -m[0]], [-m[1], m[0], 0]])


def velocity(m, b=B0, damping=(ALPHA,)*3, demag=FILM, k_surf=0.0):
    """Solve the implicit equation of motion for dm/dt."""
    field = np.zeros(3)
    for i in range(3):     # central difference is exact for a quadratic
        step = np.zeros(3)
        step[i] = 0.5
        field[i] = -(energy(m+step, b, demag, k_surf)
                     - energy(m-step, b, demag, k_surf))
    c = cross_matrix(m)
    return np.linalg.solve(np.eye(3) - c*np.array(damping), -GAMMA*(c@field))


def jacobian(**options):
    """Linear motion of (m_y, m_z), differenced from the nonlinear one."""
    h = 1e-5
    mx = np.sqrt(1-h*h)
    columns = []
    for y, z in ((h, 0.0), (0.0, h)):
        plus = velocity(np.array([mx, y, z]), **options)
        minus = velocity(np.array([mx, -y, -z]), **options)
        columns.append((plus-minus)[1:]/(2*h))
    return np.array(columns).T


def mode(**options):
    """Slowest decay rate and angular frequency, both per ns."""
    values = np.linalg.eigvals(jacobian(**options))
    return -values.real.max(), abs(values.imag).max()


def rate_formula(b, alpha=ALPHA, mu0m=MU0M):
    return alpha*GAMMA*(b + mu0m/2)


# Rate, frequency and size of the first correction
for b in (0.01, 0.05, 0.2):
    for alpha in (0.003, 0.03, 0.1):
        rate, _ = mode(b=b, damping=(alpha,)*3)
        assert close(rate, rate_formula(b, alpha)/(1+alpha**2), 1e-5)
        assert close(rate, rate_formula(b, alpha), 1.1*alpha**2)
w1, w2 = GAMMA*B0, GAMMA*(B0+MU0M)
omega = np.sqrt(w1*w2)
gamma_rate = rate_formula(B0)
tau = 1/gamma_rate
linear_rate, linear_omega = mode()
assert close(linear_omega, omega, 1e-3)

# Border of oscillation, and the slow relaxation far below it
b_crit = MU0M/2*(np.sqrt(1+ALPHA**2)-1)
alpha_crit = 2*np.sqrt(B0*(B0+MU0M))/MU0M
assert mode(b=0.98*b_crit)[1] == 0 and mode(b=1.02*b_crit)[1] > 0
assert mode(damping=(1.02*alpha_crit,)*3)[1] == 0
assert mode(damping=(0.98*alpha_crit,)*3)[1] > 0
assert close(mode(b=b_crit/100)[0], GAMMA*b_crit/100/ALPHA, 0.01)

# Shape of the orbit
eigenvalues, vectors = np.linalg.eig(jacobian())
ellipticity = abs(vectors[1, 0]/vectors[0, 0])
assert close(ellipticity, np.sqrt(w1/w2), 3e-3)


def simulate(angle, duration):
    """Full nonlinear motion; also integrates the squared velocities."""
    def motion(_, state):
        v = velocity(state[:3])
        return np.concatenate((v, v*v))

    def crossing(_, state):
        return state[2]
    crossing.direction = -1
    start = np.array([np.cos(angle), np.sin(angle), 0, 0, 0, 0])
    run = solve_ivp(motion, (0, duration), start, method="DOP853",
                    rtol=1e-10, atol=1e-13, events=crossing)
    assert run.success
    states = run.y_events[0]
    angles = abs(np.arctan2(states[:, 1], -states[:, 0]))
    angles = np.minimum(angles, np.pi-angles)
    return run.t_events[0], angles, start, run.y[:, -1]


times, angles, first, last = simulate(np.radians(0.5), 5*tau)
simulated_rate = np.log(angles[0]/angles[9])/(times[9]-times[0])
assert close(simulated_rate, gamma_rate, 5e-4)
energy_drop = energy(first[:3])-energy(last[:3])
assert close(energy_drop, ALPHA/GAMMA*last[3:].sum(), 1e-3)
inplane_share = last[4]/last[3:].sum()
assert close(inplane_share, w2/(w1+w2), 2e-3)

large_angle = np.radians(10)
times, angles, _, _ = simulate(large_angle, 0.4)
large_rate = np.log(angles[0]/angles[1])/(times[1]-times[0])
large_change = large_rate/linear_rate-1
assert abs(large_change) < large_angle**2

# Field-swept absorption at fixed frequency
axis_cross = cross_matrix(np.array([1.0, 0.0, 0.0]))
drive = np.linalg.solve(np.eye(3)-ALPHA*axis_cross,
                        -GAMMA*axis_cross@np.array([0.0, 1.0, 0.0]))[1:]


def absorption(b):
    response = np.linalg.solve(1j*omega*np.eye(2)-jacobian(b=b), drive)
    return -response[0].imag


peak = minimize_scalar(lambda b: -absorption(b), bounds=(0.04, 0.06),
                       method="bounded", options={"xatol": 1e-8}).x
half = absorption(peak)/2
width = (brentq(lambda b: absorption(b)-half, peak, peak+0.015)
         - brentq(lambda b: absorption(b)-half, peak-0.015, peak))
width_formula = 2*ALPHA*omega/GAMMA
assert close(width, width_formula, 0.01)

# Neglected: perpendicular interface anisotropy
b_surf = 2*K_SURF/(M_SI*THICK)
surf_rate = mode(k_surf=K_SURF)[0]
assert close(surf_rate, rate_formula(B0, mu0m=MU0M-b_surf), 2e-4)

# Neglected: finite size, computed for a flat spheroid; the volume-averaged
# in-plane factor of a disc of constant thickness is about three times as large
c = THICK/DIAMETER
n_plane = c*quad(lambda t: 1/(t*t-c*c+1)**2, c, np.inf)[0]
n_normal = quad(lambda u: u*u/(u*u*(1-c*c)+c*c), 0, 1,
                points=[c, 10*c], limit=200)[0]
assert abs(2*n_plane+n_normal-1) < 1e-7
assert close(n_plane, np.pi*c/4, 3e-3)
disc_rate = mode(demag=np.array([n_plane, n_plane, n_normal]))[0]
assert close(disc_rate, ALPHA*GAMMA*(B0+(1-3*n_plane)*MU0M/2), 2e-4)

# Neglected: eddy currents, from the diffusion equation across the film
alpha_eddy = GAMMA_SI*const.mu_0*MU0M*THICK**2/(12*RESISTIVITY)
nodes = 200
dz = THICK/(nodes+1)
second = (np.diag(-2*np.ones(nodes)) + np.diag(np.ones(nodes-1), 1)
          + np.diag(np.ones(nodes-1), -1))/dz**2
source = 1j*omega*1e9*const.mu_0/RESISTIVITY
h_field = np.linalg.solve(second-source*np.eye(nodes),
                          source*M_SI*np.ones(nodes))
back_field = const.mu_0*h_field.sum()*dz/THICK
assert close(back_field, -1j*omega*1e9*alpha_eddy/GAMMA_SI, 1e-3)
# enlarged directional damping makes its separate action visible
extra = 0.005
directional = mode(damping=(ALPHA, ALPHA+extra, ALPHA))[0]
assert close(directional-linear_rate, extra*w2/2, 1e-3)
eddy_change = alpha_eddy*w2/2/gamma_rate

# Neglected: Gaussian spread of the local field
omega_spread = GAMMA**2*(B0+MU0M/2)/omega*FIELD_SPREAD
points, weights = np.polynomial.hermite_e.hermegauss(15)
average = 0j
for point, weight in zip(points, weights/weights.sum()):
    local_rate, local_omega = mode(b=B0+FIELD_SPREAD*point)
    average += weight*np.exp((1j*local_omega-local_rate)*tau)
dephasing = abs(average)*np.exp(linear_rate*tau)
assert close(dephasing, np.exp(-(omega_spread*tau)**2/2), 2e-4)

# Neglected: thermal motion of the uniform mode
volume = np.pi/4*DIAMETER**2*THICK
stiffness = M_SI*volume*B0/(const.k*TEMP)
thermal_angle = 1/np.sqrt(stiffness)


def boltzmann(s):
    return np.exp(-2*stiffness*np.sin(s*thermal_angle/2)**2)


mean_square = (quad(lambda s: s*s*boltzmann(s), -10, 10)[0]
               / quad(boltzmann, -10, 10)[0])
assert close(mean_square, 1.0, 1e-5)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("mu0 M", MU0M*1e3, "mT")
show("M", M_SI/1e3, "kA/m")
show("field B", B0*1e3, "mT")
show("Gilbert damping alpha", ALPHA)
show("g factor", G_FACTOR)
show("gamma", GAMMA, "rad/(ns T)", 5)
show("w1 = gamma B", w1, "rad/ns")
show("w2 = gamma (B + mu0 M)", w2, "rad/ns")
show("angular frequency", omega, "rad/ns")
show("frequency", omega/(2*np.pi), "GHz")
show("B + mu0 M/2", (B0+MU0M/2)*1e3, "mT")
show("decay rate, first-order formula", gamma_rate, "1/ns", 5)
show("decay rate, linear modes", linear_rate, "1/ns", 5)
show("decay rate, time integration", simulated_rate, "1/ns", 5)
show("amplitude decay time", tau, "ns")
show("energy decay time, cycle average", tau/2, "ns")
show("periods in one amplitude decay time", omega*tau/(2*np.pi))
show("alpha times angular frequency", ALPHA*omega, "1/ns")
show("decay rate / (alpha omega)", gamma_rate/(ALPHA*omega))
show("axis ratio m_z/m_y, linear modes", ellipticity)
show("axis ratio, formula", np.sqrt(w1/w2))
show("in-plane share of loss, integration", inplane_share)
show("in-plane share of loss, formula", w2/(w1+w2))
show("threshold field B_c", b_crit*1e3, "mT")
show("critical alpha at this B", alpha_crit)
show("swept-field full width, response", width*1e3, "mT")
show("swept-field full width, formula", width_formula*1e3, "mT")
for b in (0.01, 0.05, 0.2):
    rate, frequency = mode(b=b)
    print(f"B {b*1e3:.0f} mT: f {frequency/(2*np.pi):.3f} GHz, "
          f"rate {rate:.4f}, formula {rate_formula(b):.4f} 1/ns")
show("film thickness", THICK*1e9, "nm")
show("disc diameter", DIAMETER*1e6, "um")
show("temperature", TEMP, "K")
show("interface anisotropy K_s", K_SURF*1e3, "mJ/m2")
show("resistivity", RESISTIVITY*1e8, "uohm cm")
show("field spread, standard deviation", FIELD_SPREAD*1e3, "mT")
show("rate change, higher orders in alpha",
     100*(linear_rate/gamma_rate-1), "%", 2)
show("rate change, in-plane angle, 10 degree start", 100*large_change, "%", 2)
show("interface field 2K_s/(M d)", b_surf*1e3, "mT")
show("rate change, interface", 100*(surf_rate/linear_rate-1), "%", 3)
show("in-plane demagnetizing factor, flat spheroid", n_plane)
show("rate change, flat spheroid", 100*(disc_rate/linear_rate-1), "%", 2)
show("eddy damping alpha_e", alpha_eddy, "", 3)
show("rate change, eddy currents", 100*eddy_change, "%", 2)
show("angular frequency spread", omega_spread, "rad/ns", 3)
show("signal loss by dephasing at decay time",
     100*(1-dephasing), "%", 3)
show("thermal in-plane angle, uniform mode, rms", np.degrees(thermal_angle), "deg", 3)
print("no test failed")
```

It prints:

```
mu0 M: 1000 mT
M: 795.8 kA/m
field B: 50 mT
Gilbert damping alpha: 0.01
g factor: 2
gamma: 175.88 rad/(ns T)
w1 = gamma B: 8.794 rad/ns
w2 = gamma (B + mu0 M): 184.7 rad/ns
angular frequency: 40.3 rad/ns
frequency: 6.414 GHz
B + mu0 M/2: 550 mT
decay rate, first-order formula: 0.96735 1/ns
decay rate, linear modes: 0.96725 1/ns
decay rate, time integration: 0.96725 1/ns
amplitude decay time: 1.034 ns
energy decay time, cycle average: 0.5169 ns
periods in one amplitude decay time: 6.63
alpha times angular frequency: 0.403 1/ns
decay rate / (alpha omega): 2.4
axis ratio m_z/m_y, linear modes: 0.2182
axis ratio, formula: 0.2182
in-plane share of loss, integration: 0.9545
in-plane share of loss, formula: 0.9545
threshold field B_c: 0.025 mT
critical alpha at this B: 0.4583
swept-field full width, response: 4.583 mT
swept-field full width, formula: 4.583 mT
B 10 mT: f 2.809 GHz, rate 0.8969, formula 0.8970 1/ns
B 50 mT: f 6.412 GHz, rate 0.9673, formula 0.9674 1/ns
B 200 mT: f 13.711 GHz, rate 1.2311, formula 1.2312 1/ns
film thickness: 10 nm
disc diameter: 10 um
temperature: 300 K
interface anisotropy K_s: 0.2 mJ/m2
resistivity: 25 uohm cm
field spread, standard deviation: 0.5 mT
rate change, higher orders in alpha: -0.01 %
rate change, in-plane angle, 10 degree start: 0.011 %
interface field 2K_s/(M d): 50.27 mT
rate change, interface: -4.57 %
in-plane demagnetizing factor, flat spheroid: 0.0007844
rate change, flat spheroid: -0.21 %
eddy damping alpha_e: 7.37e-06
rate change, eddy currents: 0.07 %
angular frequency spread: 0.211 rad/ns
signal loss by dephasing at decay time: 2.35 %
thermal in-plane angle, uniform mode, rms: 0.0209 deg
no test failed
```
